\textbf{Question.} I am modelling a $\beta$-Ga$_2$O$_3$ MESFET with an assumed mobility of 100 cm$^2$/(V\,s). Its transconductance in saturation comes out equal to its drain conductance at $V_D=0$. Why? And how do current and transconductance scale with doping, thickness, bias and source resistance?

\textbf{Answer.} Take an n-channel of thickness $a$, width $Z$, length $L$ and uniform ionized doping $N$ on an insulating base. Assume constant mobility $\mu$, abrupt depletion from the gate and a gradual channel. Voltages are relative to the channel's source end, and drain current is positive into the drain.

\textbf{Dimensional analysis.} The natural scales are
\begin{equation}
V_p=\frac{qNa^2}{2\varepsilon},\qquad G_0=\frac{qN\mu aZ}{L}.
\end{equation}
With $u=(V_{bi}-V_G)/V_p$, $0<u<1$, and $v=V_D/V_p$, the depleted fraction of the thickness is $\sqrt{s}$, where $s$ runs from $u$ at the source to $u+v$ at the drain. Integrating Ohm's law along the channel gives
\begin{equation}
I_D=G_0V_p\int_u^{u+v}(1-\sqrt{s})\,ds .
\end{equation}
Pinch-off at $s=1$ fixes the upper limit; assume the current stays constant for $v\ge 1-u$. Then
\begin{equation}
I_{Dsat}=\frac{G_0V_p}{3}\left(1-3u+2u^{3/2}\right),\qquad g_m=G_0(1-\sqrt{u}).
\end{equation}
The equality follows: $g_m$ comes from moving the lower limit, the drain conductance at $v=0$ from moving the upper one, and both sample the integrand at $s=u$.

At fixed $u$, $I_{Dsat}\propto\mu N^2a^3Z/(\varepsilon L)$ and $g_m\propto\mu NaZ/L$. At fixed $N$ and $V_G$, $g_m\propto a-a_c$, where $a_c=a\sqrt{u}$ is the depletion depth at the source.

\textbf{Gate bias.} For small $u$ (thick or heavily doped channel), $I_{Dsat}\approx G_0V_p(1-3u)/3$, while $g_m$ falls from $G_0$ by $G_0\sqrt{u}$. Near cutoff, with $\delta=1-u$,
\begin{equation}
I_{Dsat}\approx\frac{G_0V_p\delta^2}{4}\left(1+\frac{\delta}{6}\right),\qquad g_m\approx\frac{G_0\delta}{2}\left(1+\frac{\delta}{4}\right).
\end{equation}
The forms $(1-3u)/3$ and $\delta^2/4$ both underestimate $I_{Dsat}/(G_0V_p)$, by $2u^{3/2}/3$ and $(1-\sqrt{u})^3(1+3\sqrt{u})/12$. They cross, with equal errors, at $u_c=2/\sqrt{3}-1$.

\textbf{Drain bias.} For $v\ll u$,
\begin{equation}
I_D\approx G_0V_p\left[(1-\sqrt{u})v-\frac{v^2}{4\sqrt{u}}\right].
\end{equation}
Just below saturation the current falls short by $G_0V_p(1-u-v)^2/4$. The initial tangent meets the saturation level at $v_k=(1-\sqrt{u})(1+2\sqrt{u})/3$.

\textbf{Source resistance.} The terminal gate voltage is $V_G'=V_G+I_DR_s$. Differentiating in saturation at constant $R_s$,
\begin{equation}
g_m'=\frac{dI_D}{dV_G'}=\frac{g_m}{1+g_mR_s}\approx
\begin{cases}g_m(1-g_mR_s), & g_mR_s\ll1\\ R_s^{-1}\left[1-1/(g_mR_s)\right], & g_mR_s\gg1.\end{cases}
\end{equation}
The crossover is $R_s=1/g_m$, where $g_m$ is halved.

\textbf{Numbers.} Let the gate field lie along $a^*$, with static dielectric constant 10.2 (room temperature, listed by Gopalan 2020). Assume $N=$ 3 × 10¹⁷ cm$^{-3}$, $a=$ 200 nm, $Z/L=$ 50, $V_{bi}=$ 1.2 V and $R_s=$ 100 $\Omega$, and set $V_G=$ −2 V.

\begin{itemize}
\item Scales: $V_p=$ 10.6 V, $G_0=$ 4.81 mS, $u=$ 0.301, $a_c=$ 110 nm.
\item Saturation: $I_{Dsat}=$ 7.30 mA and $g_m=$ 2.17 mS, from $V_D=$ 7.44 V; the tangents meet at 3.36 V.
\item Gate crossover: $u_c=$ 0.155, at $V_G=$ −0.447 V. The chosen bias lies on the cutoff side.
\item Source resistance: $g_m'=$ 1.78 mS at $V_G'=$ −1.27 V. The crossover needs $R_s=$ 461 $\Omega$.
\end{itemize}